# Choosing starting distortions for defect relaxations: symmetry, saddles and rattling

## What symmetry fixes

A relaxation moves atoms along the forces. Let \(A(u)\) be the energy as a function of the displacements \(u\), and let \(g\) be a symmetry operation of the defect site, so that \(A(gu)=A(u)\). Differentiating this identity gives \(\nabla A(gu)=g\,\nabla A(u)\). If the structure is itself unchanged by \(g\), then \(gu=u\) and

\[
\nabla A(u)=g\,\nabla A(u).
\]

The force therefore has every symmetry of the structure. A gradient step preserves those symmetries, and so does the next. Starting from the ideal site, descent can find the best symmetric structure but cannot find a lower one of broken symmetry. The argument needs \(A\) to be differentiable and the occupations to respect the symmetry.

This guide concerns the settings that decide the outcome: the starting geometry, the use of symmetry, the electronic smearing and the force tolerance. The ShakeNBreak method sets the first by distorting selected bonds and then displacing atoms at random, which is called rattling.

Take a vacancy with six neighbours at the corners of an octahedron, each moving along its bond. The six displacements split into one uniform mode (\(A_{1g}\)), three odd modes (\(T_{1u}\)) and two even modes (\(E_g\)). Each type occurs once, so the curvature at the symmetric site is fixed by three numbers, \(k_A\), \(k_T\) and \(k_E\). A negative one makes the site a saddle.

## A model with one hole

Consider a cation vacancy of charge −1 in a rock-salt oxide, with one hole on the six oxygen neighbours. Let \(u_i>0\) mean motion towards the vacancy, measured from the relaxed geometry of the vacancy without a hole. In a real oxide that geometry already has the oxygens pushed outward from their lattice sites. The hole energies are the eigenvalues \(\varepsilon_k\) of

\[
H_{ij}=J A_{ij}-F u_i\,\delta_{ij},
\]

where \(A_{ij}=1\) for adjacent neighbours and 0 otherwise. The lattice adds \(\tfrac12K\sum_i u_i^2\). The coupling \(F\) is positive because the vacancy, which is effectively negative, attracts the hole. One spin channel is kept.

The sign of \(J\) follows from the orbitals. Let \(\hat r_i\) point from the vacancy to neighbour \(i\), and let its p orbital point along \(-\hat r_i\). The bond direction between adjacent neighbours is \(\hat d=(\hat r_j-\hat r_i)/\sqrt2\), and the orbitals have projections \(1/\sqrt2\) and \(-1/\sqrt2\) on it. They are mutually perpendicular, so the electron matrix element is \(-\tfrac12(V_\sigma-V_\pi)\), with \(V_\sigma>0>V_\pi\). A hole has the opposite sign, so \(J=\tfrac12(V_\sigma-V_\pi)>0\).

The matrix \(A_{ij}\) has eigenvalue 4 for the uniform vector, 0 for the three odd vectors such as \((1,-1,0,0,0,0)/\sqrt2\), and −2 for

\[
e_1=\frac{(2,2,-1,-1,-1,-1)}{\sqrt{12}},\qquad
e_2=\frac{(0,0,1,1,-1,-1)}{2},
\]

where sites are listed in opposite pairs. With \(J>0\) the lowest hole level is this degenerate \(E_g\) pair, at \(-2J\): a Jahn-Teller case.

## Cone or saddle: the role of smearing

Displace the atoms by \(qv\), with \(v=\cos\varphi\,e_1+\sin\varphi\,e_2\). The sums needed are \(\sum e_1^3=1/\sqrt{12}\), \(\sum e_1e_2^2=-1/\sqrt{12}\) and \(\sum e_1^2e_2=\sum e_2^3=0\). Within the pair the perturbation is

\[
-\frac{Fq}{\sqrt{12}}
\begin{pmatrix}\cos\varphi&-\sin\varphi\\-\sin\varphi&-\cos\varphi\end{pmatrix}.
\]

The square of this matrix, without its prefactor, is the identity and its trace is zero, so the levels split by \(\pm F|q|/\sqrt{12}\) for every \(\varphi\). If the hole occupies the lower level alone, the energy has a conical point at the symmetric site. It is not a saddle, because no gradient exists there.

Fermi smearing changes this. Let \(kT\) be the smearing energy. For one hole,

\[
A=\tfrac12K\sum_i u_i^2+\mu-kT\sum_k\ln\!\left(1+e^{(\mu-\varepsilon_k)/kT}\right).
\]

The derivative with respect to \(\mu\) is one minus the total occupation, which is zero. Since \(\partial\varepsilon_k/\partial u_i=-Fc_{ki}^2\), where \(c_{ki}\) is the amplitude of state \(k\) on site \(i\),

\[
\frac{\partial A}{\partial u_i}=Ku_i-Fn_i,\qquad n_i=\sum_k f_kc_{ki}^2 .
\]

At the symmetric site \(n_i=1/6\), so \(u_i=F/(6K)\). Define the relaxation energy \(E_r=F^2/(2K)\). The elastic energy is \(6\cdot\tfrac12K(F/6K)^2=E_r/6\), and the level lies at \(-2J-F^2/(6K)=-2J-E_r/3\). For \(kT\ll J\) the internal energy is therefore \(-2J-E_r/6\).

**Even modes.** Write \(\delta=Fq/\sqrt{12}\). The pair shares one hole, so \(\mu\) stays midway between its levels, and its free energy is

\[
\varepsilon_0-2kT\ln\!\left[2\cosh\frac{\delta}{2kT}\right]
\simeq\varepsilon_0-2kT\ln2-\frac{\delta^2}{4kT}.
\]

The last term is \(-F^2q^2/(48kT)\). Its second derivative is \(-F^2/(24kT)=-KE_r/(12kT)\).

The mode also mixes the pair with the uniform state, which lies \(6J\) higher. The squared matrix elements, summed over the pair, equal \(F^2q^2/6\). With half a hole in each state the energy changes by \(-\tfrac12(F^2q^2/6)/(6J)\), which contributes curvature \(-F^2/(36J)=-KE_r/(18J)\).

**Odd modes.** For \(v=(1,-1,0,0,0,0)/\sqrt2\), parity forbids coupling within the pair. Multiplying \(e_1\) by \(v\) site by site gives \(1/\sqrt3\) times an odd state; \(e_2\) gives zero. The gap is \(2J\), so the energy change is \(-\tfrac12(F^2q^2/3)/(2J)\), and the curvature is \(-F^2/(6J)=-KE_r/(3J)\).

A uniform displacement shifts all levels equally and leaves only the elastic curvature. Hence, for \(kT\ll J\),

\[
k_E=K\left[1-\frac{E_r}{12kT}-\frac{E_r}{18J}\right],\quad
k_T=K\left[1-\frac{E_r}{3J}\right],\quad k_A=K.
\]

As \(kT\to0\), \(k_E\to-\infty\): the smooth top sharpens into the cone. If occupations are instead fixed at one half each, the \(1/kT\) term is absent. The even modes may then look stable while the odd modes remain unstable for \(E_r>3J\).

Smearing also biases energy comparisons. The symmetric free energy contains \(-2kT\ln2\), which a localised state with a large gap lacks. Compare internal energies, bearing in mind that they are raised by thermal occupation when an empty level lies within several \(kT\). The mean of the free and internal energies, which removes a bias quadratic in \(kT\), would still contain \(-kT\ln2\) here.

## Why the relaxation reports success

The electronic free energy is a minimum, over density matrices, of functions linear in \(u\). It is therefore concave, and no total curvature exceeds \(K\). A step \(u\to u-\eta\nabla A\) then satisfies

\[
A_{\rm new}\le A-\eta\left(1-\tfrac12\eta K\right)|\nabla A|^2,
\]

so descent with \(0<\eta<2/K\) lowers \(A\) until the force vanishes. A vanishing force does not distinguish a minimum from a saddle.

Near the saddle, a small displacement along a mode of curvature \(k\) is multiplied by \(1-\eta k\) in each step. For negative \(k\) it grows exponentially, provided the optimiser keeps running. If two opposite atoms are displaced by \(a\) and \(-a\), each feels a force of size \(|k_T|a\). With force tolerance \(f_{\rm tol}\), the run stops at once when

\[
a<\frac{f_{\rm tol}}{|k_T|}.
\]

A tighter tolerance shrinks this region. In exact arithmetic it does not help a perfectly symmetric start, whose symmetry-breaking force is zero. With symmetry switched off, numerical noise in the forces can grow and release the structure if the run lasts long enough, but this should not be relied on.

## Numbers for an oxide vacancy

Take a bond of 0.21 nm, \(K=2000\) eV/nm², \(F=50\) eV/nm, \(J=0.10\) eV, \(kT=0.02\) eV and \(f_{\rm tol}=0.1\) eV/nm. These are round values chosen to illustrate a defect like the magnesium vacancy in MgO. They are not fitted to it, and its real energies may differ considerably. Then

\[
E_r=\frac{50^2}{2\times2000}=0.625\ \text{eV}.
\]

The symmetric energy is \(-0.200-0.104=-0.304\) eV. The curvature formulas give

\[
k_E=2000(1-2.604-0.347)\simeq-3900\ \text{eV/nm}^2,
\]
\[
k_T=2000(1-2.083)\simeq-2170\ \text{eV/nm}^2 .
\]

Finite differences of the forces give −3906 and −2166 eV/nm². The site is a saddle with five unstable directions.

Descent from the undisplaced site with \(\eta=0.5/K\) starts with a force \(F/6=8.33\) eV/nm on each atom and halves it at every step. After seven steps it is 0.065 eV/nm, and the run stops on the saddle. The threshold for an odd displacement is \(0.1/2167=4.6\times10^{-5}\) nm. In the tests, half this displacement stopped without a step, while twice this displacement led to a state more than 0.05 eV lower. The measured growth factor of 1.54 per step agrees with \(1+0.5\times1.083\).

## The broken-symmetry state

At zero smearing, the displacements can be eliminated before the hole amplitudes \(c_i\). For fixed \(c\), the best displacement is \(u_i=Fc_i^2/K\), which leaves

\[
W(c)=J\sum_{ij}c_iA_{ij}c_j-E_r\sum_i c_i^4,\qquad \sum_i c_i^2=1 .
\]

Hopping favours spreading and the lattice favours concentration. Put amplitude \(\sqrt{1-4x^2}\) on one site, \(-x\) on its four adjacent sites and zero on the opposite one. To second order in \(x\), the hopping energy is \(-8Jx+8Jx^2\) and the lattice energy is \(-E_r(1-8x^2)\). The minimum is at \(x=J/[2(E_r+J)]\), with

\[
W\simeq-E_r-\frac{2J^2}{E_r+J}=-0.625-0.028=-0.653\ \text{eV}.
\]

Dropping \(J\) beside \(E_r\) in the denominator gives −0.657 eV. The structure search and a separate minimisation of \(W\) from 40 random starts both give −0.653 eV, with 98% of the hole on one oxygen. Agreement between two searches supports this as the global minimum of the model but does not prove it.

The state lies 0.35 eV (34 kJ/mol) below the symmetric one. The formation energy of charge −1 is too high by this amount if the search is skipped. The (−1/−2) transition level is the Fermi energy at which the two formation energies are equal. Measured from the zero of Fermi energy it is \(E_f(-2)-E_f(-1)\), so it comes out 0.35 eV too low. The −2 state has no hole in this model and does not change.

## Setting up the search

1. Count the missing electrons. Removing magnesium takes away two valence electrons and charge −1 returns one. One hole remains, so distort one neighbour. For charge −2 the count is zero, and rattling alone is used.
2. Scan both signs of bond change, for example −60% to +60% in steps of 10%.
3. Rattle all atoms. Here the standard deviation is 10% of the bond, or 0.021 nm.
4. Relax each structure with symmetry switched off, and keep the lowest.
5. Try that structure as a start for the other charge states.

Rattling matters because a bond distortion leaves some symmetry behind. Thirteen distortions of one neighbour were relaxed with the remaining symmetry enforced, and six reached the ground state. The same thirteen with rattling and no enforced symmetry all reached it.

The unrattled +40% start shows the failure. It empties the stretched site, and the hole settles on the four adjacent sites in the state \(e_2\). At zero smearing its energy is \(-2J-E_r/4=-0.356\) eV; the smearing raises the computed internal energy to −0.353 eV. Pulling two opposite neighbours inward equally, which is the wrong count for one hole, gives −0.396 eV (−0.404 eV at zero smearing) with 45% of the hole on each. Both structures have a negative curvature, and rattling released both to the ground state.

The thirteen rattled starts include one with no bond change, so a single rattle was sufficient in this model. Targeted distortion is needed when the structures that relax to the other minimum begin beyond the reach of the rattle. A 40% change of this bond is 0.084 nm, four standard deviations of the rattle. A Gaussian displacement that large in a chosen direction has a probability of about \(3\times10^{-5}\) per atom.

## When the symmetric site is a real minimum

Reverse the sign of \(J\), as for orbitals whose in-phase combination is lowest for the carrier. This is a generic case, not MgO. The ground level is now the nondegenerate uniform state at \(-4|J|\). Its squared matrix element with each matching state is \(F^2q^2/6\), and the gaps are \(4|J|\) for odd and \(6|J|\) for even modes. Twice the second-order coefficient gives

\[
k_T=K\left[1-\frac{E_r}{6|J|}\right],\qquad
k_E=K\left[1-\frac{E_r}{9|J|}\right].
\]

For \(J=-0.14\) eV and the other parameters unchanged, \(k_T=2000(1-0.744)=512\) eV/nm². The symmetric site is a minimum at −0.664 eV, yet a localised minimum lies lower, at −0.710 eV. A vibrational analysis of the symmetric site would find nothing wrong.

Ten rattles of 0.0005 nm all relaxed back. An inward distortion of 40% found the localised state, and so did ten out of ten rattles of 0.021 nm. The barrier is only 3 meV, far below the 72 meV vibrational quantum of an oxygen atom on a spring \(K\). It traps a static relaxation but would not hold a real atom in a separate state.

## How far to trust the result

In MgO, the hole of the singly negative magnesium vacancy is known to sit on one oxygen neighbour, as in the model. The energies here are less secure. The inward displacement of 0.0245 nm is 12% of the bond, large for a harmonic spring. If the stiffness comes from exponential repulsion with a rough range \(\rho=0.03\) nm, the cubic term is \(-Ku^3/(6\rho)=-0.16\) eV. At this fixed displacement it deepens the localised state by almost half of the 0.35 eV gain, and further relaxation along the softened spring would deepen it more. Since \(u/\rho\) is about 0.8, this is a scale and not a correction to add.

Nuclear motion matters less for the energy. The zero-point shift of the ground state, relative to the lattice without a hole, is −1.4 meV. Moving the hole to an adjacent oxygen costs 0.23 eV with the smearing used here and 0.22 eV without it. A classical rate, with the vibrational frequency as attempt frequency, is then about \(3\times10^9\) moves per second at 300 K to each of the four adjacent oxygens. The vibrational quantum of 72 meV exceeds the thermal energy of 26 meV, so tunnelling through the barrier should make the moves faster still. A slower measurement would see a cubic average in this model. An error of 0.1 eV in the barrier changes the classical rate about fiftyfold. For coherent tunnelling between the lowest vibrational states, two oscillators must each shift by \(F/K\), with overlap \(e^{-E_r/(2\hbar\omega)}\) apiece. To lowest order in \(J\) the matrix element is \(Je^{-E_r/\hbar\omega}\simeq18\) µeV. Because \(J\) is not small beside \(\hbar\omega\), this gives only the order of magnitude, which is negligible beside the gain.

The density functional sets a limit that no search removes. A spurious self-repulsion \(X\sum_i n_i^2\) replaces \(E_r\) by \(E_r-X\) in \(W\). With half of \(E_r\) left, the largest hole share is still 93%. With a tenth left it is 35%, close to the 1/3 of the state \(e_1\). A search then correctly returns the delocalised minimum of a faulty functional. If every start gives a spread-out hole, repeat the search with a functional that has less self-repulsion before concluding that the hole is delocalised.

The model omits sideways motion, other oxygen orbitals, spin-orbit coupling and supercell image corrections. It also omits all cation motion. In a real oxide the cations around the hole-bearing oxygen move away from it by a comparable amount and contribute much of the trapping energy, so which bond distortions succeed in this model need not carry over. The leading image term depends on the net charge and cancels between two structures of equal charge in the same cell. It does not cancel in the (−1/−2) level. The numerical output follows.

## Calculated quantities

```
INPUTS (rough MgO vacancy regime)
bond length: 0.21 nm
stiffness K: 2000 eV/nm^2
coupling F: 50 eV/nm
hopping J: 0.10 eV
smearing kT: 0.02 eV
force tolerance: 0.1 eV/nm
rattle standard deviation: 0.021 nm
relaxation energy Er: 0.6250 eV
SYMMETRIC SITE
displacement: 0.00417 nm
internal energy: -0.3041 eV
descent steps to stop: 7
cone slope: -14.43 eV/nm
Eg curvature, numerical: -3905.5 eV/nm^2
Eg curvature, formula: -3902.8 eV/nm^2
T1u curvature, numerical: -2165.8 eV/nm^2
T1u curvature, formula: -2166.7 eV/nm^2
T1u false-convergence threshold: 4.62e-05 nm
T1u growth per step, measured: 1.5415
SEARCH
distortions tried: 13
ground state found, unrattled: 6 runs
ground state found, rattled: 13 runs
ground energy, search: -0.6530 eV
ground energy, hole functional: -0.6530 eV
ground energy, estimate: -0.6570 eV
largest hole share: 0.9800
largest inward displacement: 0.0245 nm
energy, +40% bond unrattled: -0.3531 eV
largest share, +40% unrattled: 0.2487
energy, opposite pair unrattled: -0.3964 eV
share on each of the pair: 0.4528
gain = rise of (-1/-2) level: 0.3488 eV
COMPANION MODEL
hopping: -0.14 eV
lowest symmetric curvature: 511.9 eV/nm^2
symmetric energy: -0.6642 eV
localised energy: -0.7103 eV
localised hole share: 0.8949
barrier from symmetric site: 3.04 meV
large rattles that localise, of 10: 10
NEGLECTED EFFECTS
vibrational quantum: 72.3 meV
zero-point shift, ground state: -1.4 meV
reorientation barrier: 0.2282 eV
reorientation rate at 300 K: 2.6e+09 1/s
tunnelling matrix element: 17.6 ueV
rough repulsion range: 0.03 nm
anharmonic energy scale: 0.164 eV
largest share at 50% of Er: 0.9291
largest share at 10% of Er: 0.3454
```
